# Chemical-potential bounds for sulfur-vacancy formation in MoS2: a numerical check

```python
"""Chemical-potential window for sulfur vacancies in MoS2.

Result under test: with h = g - mu_Mo0 - 2 mu_S0 (formation energy per formula
unit), stability against bulk Mo and elemental S gives
    h/2 <= dmu_S <= 0,   dmu_S = mu_S - mu_S0,
and the neutral vacancy energy is E_f = D + mu_S0 + dmu_S, where
D = E(cell with one vacancy) - E(perfect cell).
A competing phase Mo_a S_b of formation energy h_c can narrow the window.
All energies are round model parameters in eV, not data for the material.
"""
import numpy as np
from scipy.constants import k as k_B, e as charge
from scipy.optimize import linprog, minimize_scalar
from scipy.special import gammaln, logsumexp

mu_Mo0, mu_S0, g_host, D = -10.0, -4.0, -21.0, 7.0
temperature = 700.0
kT = k_B * temperature / charge
h = g_host - mu_Mo0 - 2 * mu_S0

# A phase is (number of Mo, number of S, Gibbs energy).
basic_phases = [(1, 0, mu_Mo0), (0, 1, mu_S0), (1, 2, g_host)]


def relax_box(n_Mo, n_S, phases):
    """Lowest energy of a closed box; multipliers are chemical potentials."""
    table = np.array(phases, dtype=float)
    res = linprog(table[:, 2], A_eq=table[:, :2].T, b_eq=[n_Mo, n_S],
                  bounds=(0, None), method="highs")
    assert res.status == 0
    return res.fun, res.eqlin.marginals


def phase_from_formation(a, b, h_c):
    return (a, b, h_c + a * mu_Mo0 + b * mu_S0)


def window(competitors):
    """Derived bounds on dmu_S for competitors (a, b, h_c), elements included."""
    low, high = h / 2, 0.0
    for a, b, h_c in competitors:
        if b < 2 * a:
            low = max(low, (a * h - h_c) / (2 * a - b))
        elif b > 2 * a:
            high = min(high, (h_c - a * h) / (b - 2 * a))
        elif h_c < a * h:
            return np.inf, -np.inf
    return low, high


# 1. Elemental bounds from closed boxes with excess S or excess Mo.
mu_rich_S = relax_box(1.0, 2.1, basic_phases)[1]
mu_rich_Mo = relax_box(1.0, 1.9, basic_phases)[1]
assert abs(mu_rich_S[1] - mu_S0) < 1e-7
assert abs(mu_rich_S[0] - mu_Mo0 - h) < 1e-7
assert abs(mu_rich_Mo[1] - mu_S0 - h / 2) < 1e-7
assert abs(mu_rich_Mo[0] - mu_Mo0) < 1e-7

# 2. Vacancy energy: closed box with one defective cell minus box without it.
cell_units = 25
defect_cell = (cell_units, 2 * cell_units - 1, cell_units * g_host + D)


def vacancy_energy_in_box(n_Mo, n_S):
    rest = relax_box(n_Mo - defect_cell[0], n_S - defect_cell[1], basic_phases)[0]
    return defect_cell[2] + rest - relax_box(n_Mo, n_S, basic_phases)[0]


E_f_S_rich = D + mu_S0
E_f_Mo_rich = D + mu_S0 + h / 2
assert abs(vacancy_energy_in_box(100, 210) - E_f_S_rich) < 1e-6
assert abs(vacancy_energy_in_box(100, 190) - E_f_Mo_rich) < 1e-6
assert abs(D + (g_host - mu_Mo0) / 2 - vacancy_energy_in_box(100, 190)) < 1e-6

# 3. Competing phases: multipliers of closed boxes against the derived bounds.
h_Mo2S3, h_MoS3 = -5.0, -3.3
low_Mo2S3 = window([(2, 3, h_Mo2S3)])[0]
high_MoS3 = window([(1, 3, h_MoS3)])[1]
box = relax_box(1.0, 1.8, basic_phases + [phase_from_formation(2, 3, h_Mo2S3)])
assert abs(box[1][1] - mu_S0 - low_Mo2S3) < 1e-7
box = relax_box(1.0, 2.5, basic_phases + [phase_from_formation(1, 3, h_MoS3)])
assert abs(box[1][1] - mu_S0 - high_MoS3) < 1e-7

# Scan dmu_S: the host survives where no phase lowers the grand potential.
scan = np.linspace(-3.01234, 1.01357, 4001)
elements = [(1, 0, 0.0), (0, 1, 0.0)]
cases = {
    "elements only": [],
    "weak Mo2S3": [(2, 3, -4.0)],
    "Mo2S3 at work": [(2, 3, h_Mo2S3)],
    "Mo2S3 too stable": [(2, 3, -6.2)],
    "Mo2S3 and MoS3": [(2, 3, h_Mo2S3), (1, 3, h_MoS3)],
    "stacked crystal allowed": [(1, 2, h - 0.1)],
}
survivors = {}
for name, extra in cases.items():
    alive = np.ones(scan.size, dtype=bool)
    for a, b, h_c in elements + extra:
        alive &= h_c - a * (h - 2 * scan) - b * scan >= 0
    low, high = window(extra)
    assert np.array_equal(alive, (scan >= low) & (scan <= high)), name
    survivors[name] = int(alive.sum())
assert survivors["weak Mo2S3"] == survivors["elements only"] > 0
assert 0 < survivors["Mo2S3 at work"] < survivors["elements only"]
assert survivors["Mo2S3 too stable"] == 0
assert survivors["stacked crystal allowed"] == 0

# 4. Cheap vacancies: with ordered cells only and no configurational entropy,
# the defective cell becomes a phase where E_f reaches zero. At finite temperature
# vacancies already fill the host gradually before that point.
D_cheap = 5.0
cheap_cell = (cell_units, 2 * cell_units - 1, cell_units * g_host + D_cheap)
box = relax_box(1.0, 1.98, basic_phases + [cheap_cell])
dmu_zero = -(D_cheap + mu_S0)
assert h / 2 < dmu_zero < 0
assert abs(box[1][1] - mu_S0 - dmu_zero) < 1e-6

# 5. S2 pressure limits from minimizing a gas-solid free energy.
gas_level = -7.9  # Gibbs energy of an S2 molecule at the reference pressure


def log_pressure(energy_of_two_S_in_solid):
    """ln(p/p_ref) minimizing the free energy at fixed volume and atom number."""
    def free_energy(u):
        return np.exp(u) * (gas_level - energy_of_two_S_in_solid + kT * (u - 1))
    grid = np.linspace(-80, 5, 1701)
    i = int(np.argmin(free_energy(grid)))
    return minimize_scalar(free_energy, bounds=(grid[i - 1], grid[i + 1]),
                           method="bounded", options={"xatol": 1e-9}).x


log_ratio = log_pressure(g_host - mu_Mo0) - log_pressure(2 * mu_S0)
assert abs(log_ratio - h / kT) < 1e-4
assert abs(kT / 2 * log_ratio - (mu_rich_Mo[1] - mu_S0)) < 1e-5


# 6. Vacancy fraction from an explicit sum over the number of vacancies.
def fraction_by_sum(E_f, sites=400):
    n = np.arange(sites + 1)
    log_w = (gammaln(sites + 1) - gammaln(n + 1) - gammaln(sites - n + 1)
             - n * E_f / kT)
    mean = np.exp(logsumexp(log_w[1:], b=n[1:]) - logsumexp(log_w))
    return mean / sites


def fraction(E_f):
    return 1 / (1 + np.exp(E_f / kT))


for E_test in (E_f_S_rich, E_f_Mo_rich, 0.05):
    assert abs(fraction_by_sum(E_test) / fraction(E_test) - 1) < 1e-8
gain = fraction_by_sum(E_f_Mo_rich) / fraction_by_sum(E_f_S_rich)
assert abs(gain / np.exp(-h / (2 * kT)) - 1) < 1e-6

print("MODEL INPUTS")
print(f"mu_Mo0 = {mu_Mo0:.2f} eV per atom")
print(f"mu_S0 = {mu_S0:.2f} eV per atom")
print(f"host Gibbs energy g = {g_host:.2f} eV per formula unit")
print(f"vacancy cell difference D = {D:.2f} eV")
print(f"temperature = {temperature:.0f} K")
print(f"k_B T = {kT:.5f} eV")
print("ELEMENTAL WINDOW")
print(f"formation energy h = {h:.2f} eV per formula unit")
print(f"lower bound of dmu_S = {h/2:.2f} eV = {h/2*charge:.4e} J")
print("upper bound of dmu_S = %.2f eV" % window([])[1])
print(f"box with excess Mo: mu_S = {mu_rich_Mo[1]:.4f} eV")
print(f"box with excess S: mu_S = {mu_rich_S[1]:.4f} eV")
print("VACANCY ENERGY ACROSS THE WINDOW")
for label, d_S in (("S-rich", 0.0), ("middle", h / 4), ("Mo-rich", h / 2)):
    print(f"{label}: dmu_S = {d_S:.2f} eV, dmu_Mo = {h-2*d_S:.2f} eV, "
          f"E_f = {D+mu_S0+d_S:.2f} eV")
print(f"closed box, S-rich: E_f = {vacancy_energy_in_box(100, 210):.4f} eV")
print(f"closed box, Mo-rich: E_f = {vacancy_energy_in_box(100, 190):.4f} eV")
print("PRESSURE AND VACANCY FRACTION")
print(f"ln(p/p_sat) at Mo-rich limit, formula = {h/kT:.3f}")
print(f"ln(p/p_sat) at Mo-rich limit, minimization = {log_ratio:.3f}")
print(f"p/p_sat at Mo-rich limit = {np.exp(h/kT):.2e}")
print(f"vacancy site fraction, S-rich = {fraction(E_f_S_rich):.2e}")
print(f"vacancy site fraction, Mo-rich = {fraction(E_f_Mo_rich):.2e}")
print(f"ratio Mo-rich to S-rich = {gain:.2e}")
print("COMPETING PHASES")
print(f"model Mo2S3 formation energy = {h_Mo2S3:.2f} eV per formula unit")
print(f"Mo2S3 narrows the window below h_c = {1.5*h:.2f} eV")
print(f"Mo2S3 alone removes the window below h_c = {2*h:.2f} eV")
print(f"lower bound of dmu_S with Mo2S3 = {low_Mo2S3:.2f} eV")
print(f"lowest E_f with Mo2S3 = {D+mu_S0+low_Mo2S3:.2f} eV")
print(f"model MoS3 formation energy = {h_MoS3:.2f} eV per formula unit")
print(f"upper bound of dmu_S with MoS3 = {high_MoS3:.2f} eV")
print(f"cheap-vacancy case: D = {D_cheap:.2f} eV")
print(f"cheap-vacancy case: E_f = 0 at dmu_S = {dmu_zero:.2f} eV")
print("tests ok")
```

Output:

```
MODEL INPUTS
mu_Mo0 = -10.00 eV per atom
mu_S0 = -4.00 eV per atom
host Gibbs energy g = -21.00 eV per formula unit
vacancy cell difference D = 7.00 eV
temperature = 700 K
k_B T = 0.06032 eV
ELEMENTAL WINDOW
formation energy h = -3.00 eV per formula unit
lower bound of dmu_S = -1.50 eV = -2.4033e-19 J
upper bound of dmu_S = 0.00 eV
box with excess Mo: mu_S = -5.5000 eV
box with excess S: mu_S = -4.0000 eV
VACANCY ENERGY ACROSS THE WINDOW
S-rich: dmu_S = 0.00 eV, dmu_Mo = -3.00 eV, E_f = 3.00 eV
middle: dmu_S = -0.75 eV, dmu_Mo = -1.50 eV, E_f = 2.25 eV
Mo-rich: dmu_S = -1.50 eV, dmu_Mo = 0.00 eV, E_f = 1.50 eV
closed box, S-rich: E_f = 3.0000 eV
closed box, Mo-rich: E_f = 1.5000 eV
PRESSURE AND VACANCY FRACTION
ln(p/p_sat) at Mo-rich limit, formula = -49.734
ln(p/p_sat) at Mo-rich limit, minimization = -49.734
p/p_sat at Mo-rich limit = 2.52e-22
vacancy site fraction, S-rich = 2.52e-22
vacancy site fraction, Mo-rich = 1.59e-11
ratio Mo-rich to S-rich = 6.30e+10
COMPETING PHASES
model Mo2S3 formation energy = -5.00 eV per formula unit
Mo2S3 narrows the window below h_c = -4.50 eV
Mo2S3 alone removes the window below h_c = -6.00 eV
lower bound of dmu_S with Mo2S3 = -1.00 eV
lowest E_f with Mo2S3 = 2.00 eV
model MoS3 formation energy = -3.30 eV per formula unit
upper bound of dmu_S with MoS3 = -0.30 eV
cheap-vacancy case: D = 5.00 eV
cheap-vacancy case: E_f = 0 at dmu_S = -1.00 eV
tests ok
```
